# Acid Diffusion with Rapid Reversible Binding in a Resist: verification in Python

```python
"""Acid diffusion with rapid reversible binding to immobile polymer sites.

Result under test: D_eff = (1 - p) * D, so p = 0.9 gives D_eff = D / 10.
D      diffusivity of free acid (nm^2/s)
k_on   binding rate of a free acid (1/s); k_off  release rate (1/s)
k      k_on + k_off; p = k_on / k is the equilibrium bound fraction
q      wavenumber of a cosine acid profile (1/nm)
The law needs few occupied sites and D q^2 much smaller than k.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import expm
from scipy.optimize import brentq

KB_EV = physical_constants["Boltzmann constant in eV/K"][0]


def two_state_matrix(q2, D, k_on, k_off, D_bound=0.0, loss=0.0):
    """Time evolution matrix of (free, bound) amplitudes of one cosine."""
    return np.array([[-D * q2 - k_on - loss, k_off],
                     [k_on, -D_bound * q2 - k_off]])


def slow_rate(*args, **kwargs):
    """Smaller decay rate of the two-state equations."""
    return np.min(-np.linalg.eigvals(two_state_matrix(*args, **kwargs)).real)


# Round model parameters
D, k_on, k_off = 10.0, 90.0, 10.0
bake_time, bake_T, pitch = 60.0, 373.15, 40.0
sites, acid = 5.0, 0.05                 # densities, 1/nm^3
k = k_on + k_off
p = k_on / k
D_eff = (1 - p) * D
q2 = (2 * np.pi / pitch) ** 2
a = D * q2

# The law for several bound fractions, from eigenvalues at small q
scan = []
for bound in (0.0, 0.5, 0.9, 0.99):
    ratio = slow_rate(1e-3, D, k * bound, k * (1 - bound)) / (D * 1e-3)
    assert abs(ratio / (1 - bound) - 1) < 1e-3
    scan.append((bound, ratio))

# First correction for finite binding speed, and failure for slow binding
rate_exact = slow_rate(q2, D, k_on, k_off)
speed_error = 1 - rate_exact / (D_eff * q2)
assert abs(speed_error / (p * a / k) - 1) < 0.02
slow_on, slow_off = k_on * 1e-4, k_off * 1e-4
rate_slow_binding = slow_rate(q2, D, slow_on, slow_off)
slow_ratio = rate_slow_binding / (D_eff * q2)
assert slow_ratio < 0.1
very_slow_off = k_off * 1e-6
assert abs(slow_rate(q2, D, k_on * 1e-6, very_slow_off)
           / very_slow_off - 1) < 0.01

# Grating modulation after the bake, starting in binding equilibrium
start = np.array([1 - p, p])
modulation_exact = (expm(two_state_matrix(q2, D, k_on, k_off)
                         * bake_time) @ start).sum()
modulation_law = np.exp(-D_eff * q2 * bake_time)
modulation_free = np.exp(-D * q2 * bake_time)
assert abs(modulation_exact / modulation_law - 1) < 0.01


# Lattice solution from a point source of free acid.
# The nearest-neighbour lattice preserves the growth law of the variance.
def mean_free_time(t):
    return (1 - p) * t + p * (1 - np.exp(-k * t)) / k


x = np.arange(-80, 81, dtype=float)
n = len(x)
lap = -2 * np.eye(n) + np.eye(n, k=1) + np.eye(n, k=-1)
lap[0, 0] = lap[-1, -1] = -1
one = np.eye(n)
system = np.block([[D * lap - k_on * one, k_off * one],
                   [k_on * one, -k_off * one]])
lattice_variance = {}
for t in (0.01, bake_time):
    state = expm(system * t)[:, n // 2]
    free, bound_acid = state[:n], state[n:]
    total = free + bound_acid
    assert abs(total.sum() - 1) < 1e-8
    lattice_variance[t] = np.sum(x**2 * total)
    assert abs(lattice_variance[t] / (2 * D * mean_free_time(t)) - 1) < 1e-5
length_eff = np.sqrt(2 * D_eff * bake_time)
length_free = np.sqrt(2 * D * bake_time)
gauss = np.exp(-x**2 / (2 * length_eff**2)) / (length_eff * np.sqrt(2*np.pi))
profile_error = np.max(np.abs(total - gauss)) / gauss.max()
assert profile_error < 0.01
inside = np.abs(x) < 3 * length_eff
equilibrium_error = np.max(np.abs(bound_acid[inside] / total[inside] - p))
assert equilibrium_error < 2e-3

# Random binding histories and free displacements of single acids
rng = np.random.default_rng(7)
walkers = 20000
left = np.full(walkers, bake_time)
free_time = np.zeros(walkers)
position = np.zeros(walkers)
while np.any(left > 0):
    tau = np.minimum(rng.exponential(1 / k_on, walkers), left)
    position += np.sqrt(2 * D * tau) * rng.standard_normal(walkers)
    free_time += tau
    left -= tau
    left -= np.minimum(rng.exponential(1 / k_off, walkers), left)
walk_variance = np.mean(position**2)
# Tolerances are about five and four standard errors of the samples
assert abs(free_time.mean() - mean_free_time(bake_time)) < 0.012
assert abs(walk_variance / (2 * D * mean_free_time(bake_time)) - 1) < 0.04

# Site saturation: formula against linearized nonlinear kinetics
K = k_on / (k_off * sites)


def net_binding(f, b):
    return k_on / sites * f * (sites - b) - k_off * b


saturation = {}
for density in (acid, sites):
    f = brentq(lambda y: y + sites * K * y / (1 + K * y) - density,
               0, density)
    b = density - f
    step = 1e-4
    on_local = (net_binding(f + step, b) - net_binding(f - step, b)) / (2*step)
    off_local = -(net_binding(f, b + step)
                  - net_binding(f, b - step)) / (2*step)
    numeric = slow_rate(1e-3, D, on_local, off_local) / 1e-3
    formula = D / (1 + sites * K / (1 + K * f) ** 2)
    assert abs(numeric / formula - 1) < 1e-3
    saturation[density] = (formula, f / density, b / sites)
assert saturation[sites][0] > 1.5 * D * saturation[sites][1]

# Mobile bound acid
D_bound = 0.01 * D
D_mobile = (1 - p) * D + p * D_bound
assert abs(slow_rate(1e-3, D, k_on, k_off, D_bound=D_bound)
           / (D_mobile * 1e-3) - 1) < 1e-3

# Quencher acting on free acid only
quench_rate, quencher = 0.5, 0.01       # 1/s and 1/nm^3
slow_loss = (1 - p) * quench_rate
loss_exact = slow_rate(0.0, D, k_on, k_off, loss=quench_rate)
assert abs(loss_exact / slow_loss - 1) < 0.01
assert abs(slow_rate(q2, D, k_on, k_off, loss=quench_rate)
           / ((1 - p) * (a + quench_rate)) - 1) < 0.02

# Sensitivity to binding strength and bake temperature
strength = k_on / k_off
D_stronger = D / (1 + 1.2 * strength)
binding_energy, hop_barrier = 0.3, 0.8  # eV
inverse_shift = (1 / (bake_T + 1) - 1 / bake_T) / KB_EV
strength_hot = strength * np.exp(binding_energy * inverse_shift)
D_free_hot = D * np.exp(-hop_barrier * inverse_shift)
D_hot = D_free_hot / (1 + strength_hot)

print(f"Free diffusivity D: {D:.1f} nm^2/s")
print(f"Binding rate, release rate: {k_on:.0f}, {k_off:.0f} 1/s")
print(f"Equilibrium bound fraction p: {p:.2f}")
print(f"Binding relaxation time 1/k: {1000 / k:.1f} ms")
print(f"Bake time, temperature: {bake_time:.0f} s, {bake_T:.2f} K")
print(f"Effective diffusivity: {D_eff:.3f} nm^2/s")
print(f"Effective diffusivity: {D_eff * 1e-14:.2e} cm^2/s")
for bound, ratio in scan:
    print(f"Eigenvalue D_eff/D at p = {bound:.2f}: {ratio:.5f}")
print(f"Diffusion length without binding: {length_free:.2f} nm")
print(f"Diffusion length with binding: {length_eff:.2f} nm")
print(f"Grating pitch: {pitch:.0f} nm")
print(f"Grating q^2: {q2:.5f} 1/nm^2")
print(f"Free decay rate D q^2: {a:.4f} 1/s")
print(f"Rapidity ratio D q^2/k: {a / k:.5f}")
print(f"Decay rate from law: {D_eff * q2:.6f} 1/s")
print(f"Decay rate from two-state equations: {rate_exact:.6f} 1/s")
print(f"Finite-speed reduction of rate: {100 * speed_error:.3f} percent")
print(f"Modulation left, law: {modulation_law:.4f}")
print(f"Modulation left, two-state equations: {modulation_exact:.4f}")
print(f"Modulation left without binding: {modulation_free:.2e}")
print(f"Slow-binding test k_on, k_off: {slow_on:.4f}, {slow_off:.4f} 1/s")
print(f"Slow-binding decay rate / law: {slow_ratio:.4f}")
print(f"Mean free time in bake, formula: {mean_free_time(bake_time):.4f} s")
print(f"Mean free time in bake, random walks: {free_time.mean():.4f} s")
print(f"Variance, lattice: {lattice_variance[bake_time]:.3f} nm^2")
print(f"Variance, random walks: {walk_variance:.2f} nm^2")
print(f"Extra variance from free start: {2 * D * p / k:.3f} nm^2")
print(f"Largest profile error / peak: {100 * profile_error:.3f} percent")
print(f"Largest bound-fraction error within 3 lengths: {equilibrium_error:.2e}")
print(f"Site density, acid density: {sites:.2f}, {acid:.2f} 1/nm^3")
print(f"Binding constant K: {K:.2f} nm^3")
for density, (value, fraction, occupied) in saturation.items():
    print(f"Acid {density:.2f} 1/nm^3: D_eff with saturation {value:.4f} nm^2/s")
    print(f"  free fraction {fraction:.4f}, occupied sites {occupied:.4f}")
print(f"Assumed bound-acid diffusivity: {D_bound:.2f} nm^2/s")
print(f"D_eff with mobile bound acid: {D_mobile:.3f} nm^2/s")
print(f"D_eff with k_on/k_off raised 20 percent: {D_stronger:.3f} nm^2/s")
print(f"Binding energy, hop barrier: {binding_energy:.1f}, {hop_barrier:.1f} eV")
print(f"D_eff at bake 1 K hotter: {D_hot:.3f} nm^2/s")
print(f"Bound fraction at bake 1 K hotter: {strength_hot/(1+strength_hot):.4f}")
print(f"Quencher density: {quencher:.2f} 1/nm^3")
print(f"Quencher/acid ratio: {100 * quencher / acid:.0f} percent")
print(f"Initial quench rate of free acid: {quench_rate:.2f} 1/s")
print(f"Initial quench rate of total acid, law: {slow_loss:.4f} 1/s")
print(f"Same rate from two-state equations: {loss_exact:.4f} 1/s")
print(f"Initial quench time of total acid: {1 / slow_loss:.1f} s")
print("all good")
```

It prints:

```
Free diffusivity D: 10.0 nm^2/s
Binding rate, release rate: 90, 10 1/s
Equilibrium bound fraction p: 0.90
Binding relaxation time 1/k: 10.0 ms
Bake time, temperature: 60 s, 373.15 K
Effective diffusivity: 1.000 nm^2/s
Effective diffusivity: 1.00e-14 cm^2/s
Eigenvalue D_eff/D at p = 0.00: 1.00000
Eigenvalue D_eff/D at p = 0.50: 0.49997
Eigenvalue D_eff/D at p = 0.90: 0.09999
Eigenvalue D_eff/D at p = 0.99: 0.01000
Diffusion length without binding: 34.64 nm
Diffusion length with binding: 10.95 nm
Grating pitch: 40 nm
Grating q^2: 0.02467 1/nm^2
Free decay rate D q^2: 0.2467 1/s
Rapidity ratio D q^2/k: 0.00247
Decay rate from law: 0.024674 1/s
Decay rate from two-state equations: 0.024619 1/s
Finite-speed reduction of rate: 0.222 percent
Modulation left, law: 0.2275
Modulation left, two-state equations: 0.2283
Modulation left without binding: 3.72e-07
Slow-binding test k_on, k_off: 0.0090, 0.0010 1/s
Slow-binding decay rate / law: 0.0391
Mean free time in bake, formula: 6.0090 s
Mean free time in bake, random walks: 6.0103 s
Variance, lattice: 120.180 nm^2
Variance, random walks: 120.97 nm^2
Extra variance from free start: 0.180 nm^2
Largest profile error / peak: 0.143 percent
Largest bound-fraction error within 3 lengths: 5.51e-04
Site density, acid density: 5.00, 0.05 1/nm^3
Binding constant K: 1.80 nm^3
Acid 0.05 1/nm^3: D_eff with saturation 1.0164 nm^2/s
  free fraction 0.1008, occupied sites 0.0090
Acid 5.00 1/nm^3: D_eff with saturation 5.8220 nm^2/s
  free fraction 0.2824, occupied sites 0.7176
Assumed bound-acid diffusivity: 0.10 nm^2/s
D_eff with mobile bound acid: 1.090 nm^2/s
D_eff with k_on/k_off raised 20 percent: 0.847 nm^2/s
Binding energy, hop barrier: 0.3, 0.8 eV
D_eff at bake 1 K hotter: 1.093 nm^2/s
Bound fraction at bake 1 K hotter: 0.8977
Quencher density: 0.01 1/nm^3
Quencher/acid ratio: 20 percent
Initial quench rate of free acid: 0.50 1/s
Initial quench rate of total acid, law: 0.0500 1/s
Same rate from two-state equations: 0.0498 1/s
Initial quench time of total acid: 20.0 s
all good
```
